# Exact orbital-basis cancellation in the CABS form of the R12 projector

**Q.** Explicitly correlated methods multiply an orbital pair by a function $u(r_{12})$ and then apply a projector $Q$. Why is a projector needed at all?

**A.** The function $u|ij\rangle$ overlaps with things the calculation already contains. Let $O$ project on the occupied orbitals, $V$ on the virtual orbitals of the finite orbital basis (OBS), and let $P=O+V$. The orbitals are real and orthonormal, so $OV=0$. A subscript 1 or 2 names the electron acted on, and operators with different subscripts commute.

Components of $u|ij\rangle$ with an electron in an occupied orbital must go, since the pair function is to be strongly orthogonal to the reference. Components with both electrons in virtual orbitals are removed as well, because ordinary double excitations already describe them; this second step is a choice that avoids double counting, not a requirement of strong orthogonality. Hence

$$Q=(1-O_1)(1-O_2)(1-V_1V_2).$$

Because $(1-O)V=V$, we have $(1-O_1)(1-O_2)V_1V_2=V_1V_2$, and multiplying out gives

$$Q=1-O_1-O_2+O_1O_2-V_1V_2. \tag{1}$$

Nothing here requires Hartree–Fock orbitals; orthonormality is enough.

**Q.** That is a finite list of projectors on known orbitals. Where does a resolution of the identity come in?

**A.** In the two terms that look simplest. Take $O_1$ between $r_{12}^{-1}$ and $u$, with $m$ running over occupied orbitals:

$$\langle ij|r_{12}^{-1}O_1u_{12}|kl\rangle=\sum_m\int i(1)j(2)\,r_{12}^{-1}\,m(1)\;m(3)\,u_{32}\,k(3)l(2)\;d1\,d2\,d3 .$$

Electron 1 is projected, but electron 2 carries its coordinate straight through both factors. The result is a three-electron integral. The terms $O_1O_2$ and $V_1V_2$ project both electrons and split into products of two-electron integrals. The leading 1 gives a two-electron integral over the product $r_{12}^{-1}u$, which can be evaluated directly.

So $O_1$ really means $O_1\cdot 1_2$, and that hidden identity has to be expanded. The ABS form inserts the projector $P'$ on an auxiliary basis set (ABS):

$$Q_{\rm ABS}=1-O_1P'_2-P'_1O_2+O_1O_2-V_1V_2. \tag{2}$$

All three-electron integrals are now sums of products of two-electron integrals.

**Q.** As $P'$ approaches the identity, (2) becomes (1). What is there to improve?

**A.** Equation (2) approximates more than it has to. The hidden identity includes the part $P$, which is known without error. Let $C=1-P$ be the full complement of the orbital basis, and split before approximating:

$$O_1=O_1(P_2+C_2),\qquad O_2=(P_1+C_1)O_2 .$$

Put both into (1):

$$Q=1-\left[O_1P_2+P_1O_2-O_1O_2+V_1V_2\right]-O_1C_2-C_1O_2 .$$

In the bracket, use $P=O+V$:

$$O_1P_2=O_1O_2+O_1V_2,\qquad P_1O_2=O_1O_2+V_1O_2 .$$

Their sum has $O_1O_2$ twice. The term $-O_1O_2$ removes one copy, so the bracket is

$$O_1O_2+O_1V_2+V_1O_2+V_1V_2=(O_1+V_1)(O_2+V_2)=P_1P_2 .$$

Therefore

$$Q=1-P_1P_2-O_1C_2-C_1O_2 . \tag{3}$$

**Q.** This looks like a rearrangement. Has any approximation been made?

**A.** No. With $C=1-P$, equation (3) is an identity. Its content is visible if the pair space is divided into nine sectors by $1=O+V+C$ for each electron. Equation (3) removes $OO$, $OV$, $VO$, $VV$, $OC$ and $CO$. What remains is

$$Q=V_1C_2+C_1V_2+C_1C_2 ,$$

that is, pairs with no occupied orbital and at least one electron outside the orbital basis.

Valeev's approximation comes now: replace $C$ by the projector $C'$ on a finite complementary auxiliary basis set (CABS), chosen so that $PC'=0$:

$$Q_{\rm CABS}=1-P_1P_2-O_1C'_2-C'_1O_2 . \tag{4}$$

**Q.** A finite $C'$ is as incomplete as a finite $P'$. Why should anything cancel exactly?

**A.** Apply (4) to a pair of orbitals $p,q$ of the orbital basis. Since $P_1P_2|pq\rangle=|pq\rangle$, the first two terms cancel. Since $C'|p\rangle=C'P|p\rangle=0$, and likewise for $q$, each of the last two terms vanishes separately. So

$$Q_{\rm CABS}|pq\rangle=0\quad\text{for all } p,q \text{ in the OBS}. \tag{5}$$

The size and quality of $C'$ do not enter. Even $C'=0$ satisfies (5).

**Q.** Then orthogonality carries the whole argument. What if my auxiliary functions overlap the orbital basis a little?

**A.** Then the cancellation is lost. For an occupied $i$ and a virtual $a$, the first two terms of (4) still cancel, but $-|i\rangle\,C'|a\rangle$ remains, as well as $-C'|i\rangle\,O|a\rangle$, which is zero because $O|a\rangle=0$. The norm of the residue is $\|C'a\|$, which is not zero. It measures the overlap of $a$ with the whole space spanned by the auxiliary functions. If these are nearly linearly dependent, orthonormalization can make it much larger than the overlap of any single function with $a$, so small individual overlaps do not guarantee a small residue. In the numerical check with generic subspaces, a randomly oriented complement, which overlaps the orbital basis strongly, gave an operator norm of 1.267 for $Q$ acting on OBS pairs, while the orthogonal one gave zero to rounding.

Orthogonality also makes (4) a true projector. The products of the subtracted terms vanish,

$$P_1P_2\,O_1C'_2=O_1(PC')_2=0,\qquad O_1C'_2\,C'_1O_2=(OC')_1(C'O)_2=0,$$

and the product of $P_1P_2$ with $C'_1O_2$ vanishes in the same way. A sum of mutually orthogonal projectors is a projector, and so is 1 minus that sum. Hence $Q_{\rm CABS}^2=Q_{\rm CABS}$.

**Q.** Now show me that the ABS form really fails. Perhaps its terms cancel just as well, only less visibly.

**A.** Subtract (1) from (2):

$$Q_{\rm ABS}-Q=O_1(1-P')_2+(1-P')_1O_2 . \tag{6}$$

Put $P_1P_2$ on both sides. The exact $Q$ gives zero there, and $POP=O$, so

$$P_1P_2\,Q_{\rm ABS}\,P_1P_2=O_1D_2+D_1O_2,\qquad D=P(1-P')P . \tag{7}$$

The diagonal elements of $D$ are $\langle p|D|p\rangle=\|(1-P')p\|^2$, the squared norm of the part of orbital $p$ that the ABS cannot represent. For normalized pairs, (7) gives

$$\langle ii|Q_{\rm ABS}|ii\rangle=2\langle i|D|i\rangle,\qquad \langle ia|Q_{\rm ABS}|ia\rangle=\langle a|D|a\rangle .$$

Both should be zero. Between two purely virtual pairs the residue does vanish, because each term of (7) contains an $O$.

There is a second defect. Equation (6) also couples the orbital basis to its outside, through $P(1-P')C=-PP'C$, where $PC=0$ was used.

**Q.** So the ABS form is approximate inside the orbital basis, without exception?

**A.** There is one important exception. If the ABS contains the orbital basis, then $P'P=P$, so $D=0$ and $PP'C=PC=0$. In that case $P'=P+C'$ with $C'$ orthogonal to $P$, and inserting this in (2) repeats the algebra that led to (3). The two forms are then the same operator. Conversely, $D=0$ requires every OBS orbital to lie in the ABS.

The contrast between "exact" and "approximate" therefore applies to an ABS that does not contain the orbital basis. A limiting case shows it sharply. Let the orbital basis become complete, $P\to1$. Nothing is left to correct, and $Q\to0$. The CABS form follows, since $C'$ must vanish. The ABS form with a fixed $P'$ tends to $O_1(1-P')_2+(1-P')_1O_2$ and reports a correction that does not exist.

**Q.** What error does the CABS form still make?

**A.** Subtract (3) from (4), with $R=C-C'=1-P-C'$:

$$Q_{\rm CABS}-Q=O_1R_2+R_1O_2 . \tag{8}$$

Since $PR=0$, one electron of the pair lies outside the orbital basis in each term. The resolution of the identity remains an approximation, but its error is confined to the sectors $OC$ and $CO$.

**Q.** How do I obtain $C'$ from a given auxiliary basis?

**A.** There are two constructions. The first, called CABS+, projects the orbital basis out of each orthonormalized auxiliary function $\alpha$, $|y_\alpha\rangle=(1-P)|\alpha\rangle$, and orthonormalizes the results. The space of $P+C'$ is then the space spanned by OBS and ABS together. Directions in which the $y_\alpha$ are nearly linearly dependent may be dropped. This makes $C'$ smaller but leaves it orthogonal to $P$, so (5) survives.

The second keeps those vectors of the ABS alone that are orthogonal to the OBS; I call it the strict CABS. With $n$ auxiliary and $n_{\rm OBS}$ orbital functions, orthogonality imposes $n_{\rm OBS}$ conditions on $n$ coefficients. If the conditions are independent, $n-n_{\rm OBS}$ vectors survive, and if $n\le n_{\rm OBS}$ there may be none. Then (4) is simply $1-P_1P_2$. Equation (5) holds for both constructions.

**Q.** I would like to see numbers, against a reference that uses no auxiliary basis.

**A.** The free helium atom allows this. It has one doubly occupied orbital $i$, taken from restricted Hartree–Fock theory with six s Gaussians as OBS. Their exponents run from 0.7 to 170.1 Å$^{-2}$ in steps of a factor 3. In atomic units, take

$$u=-\frac{e^{-\gamma r_{12}}}{2\gamma},\qquad \left.\frac{du}{dr_{12}}\right|_0=\frac12 ,$$

with $\gamma=2$ Å$^{-1}$, and consider $V_{ii}=\langle ii|r_{12}^{-1}Qu|ii\rangle$. This is one intermediate of explicitly correlated perturbation theory, not the correlation energy. Equation (4) gives

$$V_{ii}\approx\langle ii|r_{12}^{-1}u|ii\rangle-\sum_{pq}\langle ii|r_{12}^{-1}|pq\rangle\langle pq|u|ii\rangle-2\sum_x\langle ii|r_{12}^{-1}|ix\rangle\langle ix|u|ii\rangle , \tag{9}$$

where $p,q$ run over the OBS and $x$ over the CABS. The factor 2 appears because $O_1C'_2$ and $C'_1O_2$ contribute equally when the electrons are exchanged.

For the reference, define $J_h(\mathbf r)=\int i(\mathbf r')^2h(|\mathbf r-\mathbf r'|)\,d\mathbf r'$. Projecting electron 1 of $h|ii\rangle$ on $i$ leaves the function $F_h=i\,J_h$ of electron 2. Thus

$$\langle ii|r_{12}^{-1}O_1u|ii\rangle=\int i^2J_gJ_u\,d\mathbf r ,\qquad g=r_{12}^{-1}. $$

This is the three-electron integral, reduced to a radial quadrature. Since $i$ is spherical, so are $F_g$ and $F_u$, and s functions suffice for $x$.

**Q.** And the result?

**A.** Equation (1) with quadrature gives $V_{ii}=-0.620918$ eV, or $-0.0228183$ hartree. Equation (9) reaches it in two steps. The first two terms are

$$-5.554234-(-4.933259)=-0.620975\ \text{eV}.$$

With eight auxiliary functions in the CABS+ construction, the last term subtracts $-0.000057$ eV, and the sum is $-0.620918$ eV. In this example nearly everything is settled by $1-P_1P_2$, the part that involves no auxiliary basis. Since $Q$ and $i$ are defined by the orbital basis, these digits belong to this OBS and are not a property of helium. Nine s Gaussians (from 0.5 Å$^{-2}$ in steps of a factor 2.2) give $-0.620724$ eV. Three s Gaussians (0.4, 1.8 and 12 bohr$^{-2}$) give $-0.651449$ eV, and the exact $O_1C_2+C_1O_2$ term is then about 1 % of $V_{ii}$.

The auxiliary sets hold $n$ s Gaussians with exponents in geometric progression from 0.4 to 600 Å$^{-2}$, and they do not contain the OBS. Errors relative to the quadrature value, in eV:

| $n$ | ABS, total | ABS, inside OBS | CABS+, total |
|---|---|---|---|
| 4 | $-8.16\times10^{-2}$ | $-8.32\times10^{-2}$ | $-2.1\times10^{-5}$ |
| 6 | $-3.48\times10^{-3}$ | $-2.75\times10^{-3}$ | $-1.4\times10^{-5}$ |
| 8 | $-1.13\times10^{-5}$ | $-1.04\times10^{-4}$ | below $3\times10^{-7}$ |

The last entry is given only as a bound, $10^{-8}$ hartree, the tolerance within which the quadrature was tested against analytic two-electron integrals. By (6), the total ABS error is $2\langle F_g|(1-P')|F_u\rangle$, and its part inside the OBS is $2\langle F_g|D|F_u\rangle$. For CABS+ that part is zero to rounding.

**Q.** With four functions the ABS error is 13 % of $V_{ii}$. Is the basis simply too poor to be a fair case?

**A.** It is poor, and that is what makes the comparison clear: the same four functions give a CABS+ error of 0.003 % of $V_{ii}$. That figure is small mainly because, in this example, the whole last term of (9) is only $5.7\times10^{-5}$ eV in magnitude, 0.009 % of $V_{ii}$; the four functions recover $3.6\times10^{-5}$ eV of it, about 63 %. Four functions cannot represent a six-dimensional orbital space. At least two directions of the OBS are orthogonal to the whole ABS, so $D$ has the eigenvalue 1, as the calculation finds. The occupied orbital itself is represented better, but $\langle ii|Q_{\rm ABS}|ii\rangle$ is still 0.057 instead of 0. In $2\langle F_g|D|F_u\rangle$ this element multiplies $\langle F_g|i\rangle\langle i|F_u\rangle$, which is the $O_1O_2$ contribution, $-3.92$ eV, more than six times $V_{ii}$. The product is $0.0566\times(-3.92)=-0.222$ eV. The other elements of $D$ add about $+0.139$ eV and leave the $-0.083$ eV of the table.

**Q.** In the row $n=8$, the total ABS error is smaller than its own part inside the OBS. That is suspicious.

**A.** It is a compensation of errors. The remainder, from the couplings $-PP'C$ and from the region outside the OBS, is $-1.13\times10^{-5}+1.04\times10^{-4}=+9.3\times10^{-5}$ eV and nearly offsets the inner part. Nothing in (6) guarantees this, and for $n=6$ the two parts have the same sign.

The strict CABS gives a further warning. For $n=8$ it has two functions and an error of $-5.1\times10^{-5}$ eV, larger in magnitude than the total ABS error. Exact cancellation inside the OBS does not by itself ensure the smaller total error, because $C'$ must also describe the outside. For $n=4$ and $n=6$ the strict CABS is empty. The whole last term of (9) is then missing, and the error is $-5.7\times10^{-5}$ eV.

**Q.** Is there any quantity for which the advantage of CABS+ is guaranteed?

**A.** Yes, one with the same function on both sides, such as $X_{ii}=\langle ii|uQu|ii\rangle$. For a single occupied orbital, (6) and (8) give

$$X_{\rm ABS}-X_{ii}=2\|(1-P')F_u\|^2,\qquad X_{\rm CABS}-X_{ii}=2\|RF_u\|^2 .$$

In the CABS+ construction the space of $P+C'$ contains the ABS, provided that no nearly dependent directions were dropped (none were in this example). What lies outside the larger space cannot have a greater norm than what lies outside the smaller one, so

$$0\le X_{\rm CABS+}-X_{ii}\le X_{\rm ABS}-X_{ii} .$$

For $n=4$ the two errors are $1.3\times10^{-7}$ and $3.5\times10^{-4}$, against $X_{ii}=2.38\times10^{-3}$. The argument does not carry over to $V_{ii}$, where $F_g$ and $F_u$ differ: the errors $2\langle F_g|(1-P')|F_u\rangle$ and $2\langle F_g|R|F_u\rangle$ are not squared norms, so neither their sign nor their ordering follows from it. That the five total errors given with a sign in the table are negative, and that CABS+ has the smaller error in every row, is an observation for this example. Nor does it cover the strict CABS, since there the space of $P+C'$ need not contain the ABS.

**Q.** Then I accept the claim in this form: the orbital-basis part of $Q$ is exact because it was separated before anything was approximated.

**A.** Yes, provided that $C'$ is orthogonal to $P$. What remains approximate is $O_1C_2+C_1O_2$, and its convergence has to be checked by enlarging the auxiliary basis.

## Computed results

```
Generic subspaces, norm of Q acting on orbital-basis pairs:
  CABS 1.2e-15, ABS 1.443, non-orthogonal complement 1.267
  ABS form, norm of Q^2 - Q: 0.822
OBS exponents (angstrom^-2): [  0.7   2.1   6.3  18.9  56.7 170.1]
gamma = 2.000 angstrom^-1
He Hartree-Fock energy = -77.79304 eV
term of 1 in V = -5.554234 eV
term of P1P2 in V = -4.933259 eV
term of O1O2 in V = -3.919602 eV
term of V1V2 in V = -0.228443 eV
V by quadrature = -0.620918 eV = -0.02281833 hartree
X by quadrature = 0.00238254 (dimensionless)
ABS of 4 s functions, 0.4 to 600 angstrom^-2:
  CABS+ functions 4, strict CABS functions 0
  O1C2 + C1O2 term (CABS+) = -3.625e-05 eV
  V: ABS -0.702511, CABS+ -0.620940 eV
  V error: ABS -8.159e-02, CABS+ -2.109e-05 eV
  V error, strict CABS = -5.734e-05 eV
  part of V error inside OBS: ABS -8.320e-02, CABS+ 3.3e-14 eV
  X error: ABS 3.487e-04, CABS+ 1.289e-07
  <ii|Q_ABS|ii> = 5.661e-02, largest eigenvalue of P(1-P')P = 1.000e+00
ABS of 6 s functions, 0.4 to 600 angstrom^-2:
  CABS+ functions 6, strict CABS functions 0
  O1C2 + C1O2 term (CABS+) = -4.368e-05 eV
  V: ABS -0.624402, CABS+ -0.620932 eV
  V error: ABS -3.484e-03, CABS+ -1.366e-05 eV
  V error, strict CABS = -5.734e-05 eV
  part of V error inside OBS: ABS -2.754e-03, CABS+ 3.3e-14 eV
  X error: ABS 3.745e-05, CABS+ 8.945e-08
  <ii|Q_ABS|ii> = 8.102e-04, largest eigenvalue of P(1-P')P = 7.779e-01
ABS of 8 s functions, 0.4 to 600 angstrom^-2:
  CABS+ functions 8, strict CABS functions 2
  O1C2 + C1O2 term (CABS+) = -5.734e-05 eV
  V: ABS -0.620930, CABS+ -0.620918 eV
  V error: ABS -1.132e-05, CABS+ 5.215e-09 eV
  V error, strict CABS = -5.120e-05 eV
  part of V error inside OBS: ABS -1.042e-04, CABS+ 3.3e-14 eV
  X error: ABS 2.057e-07, CABS+ 2.039e-11
  <ii|Q_ABS|ii> = 7.179e-05, largest eigenvalue of P(1-P')P = 1.712e-01
```
